**Distributed-channel admittance in split C-V measurement**

With source and drain tied, the gate-to-channel admittance is Y = jωC_gc W L tanh(z)/z, where z = ½√(jθ), θ = ωL²/D* and D* = μQ/C_cc. Here Q is the electron charge per area, μ the mobility, L and W the channel length and width, C_gc = ∂Q/∂Vg and C_cc = −∂Q/∂V, with Vg the gate voltage and V the channel quasi-Fermi potential. The program asserts that this formula agrees with a nonlinear time-domain solution of the continuity equation in weak and strong inversion. An RC ladder read at its contacts is used to assert the L⁻² law, the factor of four for one open end, the series-mode coefficients and the change to L⁻¹ when contacts dominate. For a 100 µm silicon channel in a classical charge-sheet model, the output shows a 1 % usable frequency rising from 14.7 kHz at 10¹⁰ cm⁻² to 561 kHz at 5×10¹² cm⁻². In the same model, the charge lost at 1 MHz raises the apparent mobility from 300 to about 1060 cm²/Vs at 5×10¹¹ cm⁻²; quantum confinement would lower this value by about 3 %. The program also prints estimates of neglected effects, including traps, signal amplitude, confinement, tunnelling and overlap capacitance. The confinement estimate keeps only the lowest subband, so it understates the mean depth of the electrons: about 2 nm with higher subbands included, against the printed 1.53 nm.

## Numerical verification

```python
"""
Result under test: gate-to-channel admittance of a MOS channel, source and
drain tied to ac ground, per unit width:
    Y = j w C_gc L tanh(z)/z,  z = sqrt(j theta)/2,  theta = w L^2 / D*,
    D* = mu Q / C_cc,  usable frequency = theta_eps D* / (2 pi L^2).
Q: electron charge per area (magnitude); C_gc = dQ/dVg; C_cc = -dQ/dV;
V: channel quasi-Fermi potential; mu: mobility; L: channel length;
theta_eps: value of theta at which the parallel capacitance has lost eps.
Gate voltages are counted from flat band. Internal units are SI.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid, quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

e, hbar, m0 = const.e, const.hbar, const.m_e
# Rough typical inputs for a long-channel silicon n-MOSFET
T = 300.0
T_OX = 5e-9
N_A = 1e23
N_I = 1e16
MU = 0.03
EPS_S, EPS_OX = 11.7 * const.epsilon_0, 3.9 * const.epsilon_0
LOSS = 0.01
R_CONTACT = 200e-6       # ohm m, each contact
C_OVERLAP = 0.3e-9       # F/m, each side
D_IT = 1e15              # traps per m^2 per eV
AC_AMPLITUDE = 0.025     # V

PHI_T = const.k * T / e
TWO_PHI_F = 2 * PHI_T * np.log(N_A / N_I)
C_OX = EPS_OX / T_OX
BODY = np.sqrt(2 * e * EPS_S * N_A)   # depletion charge = BODY*sqrt(psi)


def surface_potential(vg, v=0.0):
    def balance(psi):
        x = PHI_T * np.exp((psi - TWO_PHI_F - v) / PHI_T)
        return vg - psi - BODY * np.sqrt(psi + x) / C_OX
    top = min(vg, TWO_PHI_F + v + 0.5)
    return brentq(balance, 1e-6, top, xtol=1e-15, rtol=1e-14)


def sheet_charge(vg, v=0.0):
    psi = surface_potential(vg, v)
    x = PHI_T * np.exp((psi - TWO_PHI_F - v) / PHI_T)
    return BODY * x / (np.sqrt(psi + x) + np.sqrt(psi))


def channel_potential(charge, vg):
    """Quasi-Fermi potential that holds a given charge at gate voltage vg."""
    root = (-BODY + np.sqrt(BODY**2 + 4 * C_OX * (C_OX * vg - charge))) / (2 * C_OX)
    x = charge * (charge + 2 * BODY * root) / BODY**2
    return root**2 - TWO_PHI_F - PHI_T * np.log(x / PHI_T)


def bias_state(vg, step=1e-4):
    """Charge, C_gc, C_cc from central differences, and D*."""
    q = sheet_charge(vg)
    c_gc = (sheet_charge(vg + step) - sheet_charge(vg - step)) / (2 * step)
    c_cc = (sheet_charge(vg, -step) - sheet_charge(vg, step)) / (2 * step)
    return q, c_gc, c_cc, MU * q / c_cc


def gate_bias(density):
    return brentq(lambda v: np.log(sheet_charge(v) / (e * density)), 0.3, 5.0,
                  xtol=1e-13)


def line_factor(theta):
    z = np.sqrt(1j * theta) / 2
    return np.tanh(z) / z


def ladder_admittance(state, length, freq, r_contact=0.0, drain_open=False,
                      cells=400):
    """Three-terminal RC ladder; admittance read from the contact currents."""
    q, c_gc, c_cc, _ = state
    sigma, dx, w = MU * q, length / cells, 2 * np.pi * freq
    link = sigma / dx
    contact = 1 / (dx / (2 * sigma) + r_contact)
    right = 0.0 if drain_open else contact
    band = np.zeros((3, cells), complex)
    band[0, 1:] = -link
    band[2, :-1] = -link
    band[1] = 2 * link + 1j * w * c_cc * dx
    band[1, 0] += contact - link
    band[1, -1] += right - link
    v = solve_banded((1, 1), band, np.full(cells, 1j * w * c_gc * dx))
    return contact * v[0] + right * v[-1]


def ladder_usable_frequency(state, length, **options):
    scale = state[3] / (2 * np.pi * length**2)

    def excess(log_theta):
        f = scale * np.exp(log_theta)
        y = ladder_admittance(state, length, f, **options)
        return 1 - y.imag / (2 * np.pi * f * state[1] * length) - LOSS
    return scale * np.exp(brentq(excess, np.log(1e-4), np.log(1e2), xtol=1e-11))


def transient_factor(vg, length, theta, amplitude, cells=40):
    """Nonlinear continuity equation in time; fundamental of the charge."""
    q0, c_gc, _, diffusivity = bias_state(vg)
    omega, dx = theta * diffusivity / length**2, length / 2 / cells

    def rate(phase, y):
        charge = y * q0
        v = channel_potential(charge, vg + amplitude * np.sin(phase))
        flux = np.zeros(cells + 1)
        flux[0] = MU * charge[0] * v[0] / (dx / 2)
        flux[1:-1] = MU * 0.5 * (charge[1:] + charge[:-1]) * np.diff(v) / dx
        return (flux[:-1] - flux[1:]) / (dx * q0 * omega)
    phases = 4 * np.pi + 2 * np.pi * np.arange(200) / 200
    sol = solve_ivp(rate, (0, 6 * np.pi), np.ones(cells), method="LSODA",
                    t_eval=phases, rtol=1e-8, atol=1e-10, max_step=0.05,
                    lband=1, uband=1)
    assert sol.success
    mean_charge = q0 * sol.y.mean(axis=0)
    return 2j * np.mean(mean_charge * np.exp(-1j * phases)) / (amplitude * c_gc)


densities = [1e14, 5e15, 5e16]
biases = [gate_bias(n) for n in densities]
states = [bias_state(v) for v in biases]
weak, strong = states[0], states[-1]
L_LONG, L_SHORT = 100e-6, 10e-6
theta_eps = brentq(lambda t: 1 - line_factor(t).real - LOSS, 1e-3, 20)

# Admittance against the nonlinear transient, weak and strong inversion
transients = []
for vg, length in ((biases[0], L_SHORT), (biases[-1], L_LONG)):
    value = transient_factor(vg, length, 6.0, 1e-3)
    transients.append(value)
    assert abs(value - line_factor(6.0)) < 3e-3

# Real form, mode sum and monotonic fall of the capacitance
odd = np.arange(1, 40001, 2)
for theta in (0.5, 6.0, 60.0):
    modes = np.sum(8 / (np.pi * odd)**2 / (1 + 1j * theta / (np.pi * odd)**2))
    s = np.sqrt(theta / 2)
    real_form = (np.sinh(s) + np.sin(s)) / (s * (np.cosh(s) + np.cos(s)))
    assert abs(modes - line_factor(theta)) < 5e-5   # tail of the cut sum
    assert abs(real_form - modes.real) < 5e-5
assert np.all(np.diff(line_factor(np.geomspace(0.01, 1e3, 400)).real) < 0)

# Usable frequency and its length exponent from the ladder
for state in states:
    for length in (L_SHORT, L_LONG):
        formula = theta_eps * state[3] / (2 * np.pi * length**2)
        assert abs(ladder_usable_frequency(state, length) / formula - 1) < 1e-3
f_short = ladder_usable_frequency(strong, L_SHORT)
f_long = ladder_usable_frequency(strong, L_LONG)
exponent = np.log(f_long / f_short) / np.log(L_LONG / L_SHORT)
assert abs(exponent + 2) < 1e-3
assert abs(theta_eps / np.sqrt(120 * LOSS) - 1) < 0.01
one_end_ratio = f_long / ladder_usable_frequency(strong, L_LONG, drain_open=True)
assert abs(one_end_ratio - 4) < 4e-3

# Low-frequency coefficients in parallel and series mode
theta_low = 0.3
f_low = theta_low * strong[3] / (2 * np.pi * L_LONG**2)
w_low = 2 * np.pi * f_low
y_low = ladder_admittance(strong, L_LONG, f_low)
c_full = strong[1] * L_LONG
parallel_loss = 1 - y_low.imag / (w_low * c_full)
series_loss = 1 + 1 / (w_low * c_full * (1 / y_low).imag)
r_channel = L_LONG / (MU * strong[0])
series_r_ratio = (1 / y_low).real / r_channel
assert abs(parallel_loss * 120 / theta_low**2 - 1) < 0.01
assert abs(series_loss * 720 / theta_low**2 - 1) < 0.01
assert abs(series_r_ratio * 12 * strong[1] / strong[2] - 1) < 2e-3

# Weak- and strong-inversion limits of D*
very_weak = bias_state(gate_bias(1e12))
assert abs(very_weak[3] / (MU * PHI_T) - 1) < 0.01
psi_strong = surface_potential(biases[-1])
c_dep = BODY / (2 * np.sqrt(psi_strong))
assert abs(strong[2] / strong[1] / (1 + c_dep / C_OX) - 1) < 0.01
d_strong_limit = MU * strong[0] / (C_OX + c_dep)
assert abs(d_strong_limit / strong[3] - 1) < 0.08   # finite inversion capacitance

# Contact resistance: general factor and the change of length exponent
theta_c, ratio_c = 2.0, 0.5
f_c = theta_c * strong[3] / (2 * np.pi * L_LONG**2)
y_c = ladder_admittance(strong, L_LONG, f_c, r_contact=ratio_c * r_channel)
factor_c = 1 / (1 / line_factor(theta_c) + 2 * ratio_c * 1j * theta_c / 4)
assert abs(y_c / (2j * np.pi * f_c * c_full) - factor_c) < 1e-3
big_r = 100 * 1e-6 / (MU * strong[0])
contact_exponent = np.log2(ladder_usable_frequency(strong, 2e-6, r_contact=big_r)
                           / ladder_usable_frequency(strong, 1e-6, r_contact=big_r))
assert abs(contact_exponent + 1) < 0.01
contact_length = 6 * R_CONTACT * MU * strong[0]

# Apparent mobility: true dc conductance over charge from the measured C-V
frequencies = [1e4, 1e5, 1e6]
apparent = []
for vg_end, state_end in zip(biases[1:], states[1:]):
    grid = np.linspace(0.5, vg_end, 151)
    table = np.array([bias_state(v) for v in grid])
    assert abs(trapezoid(table[:, 1], grid) / state_end[0] - 1) < 2e-3
    assert np.all(np.diff(table[:, 3]) > 0)
    row = []
    for f in frequencies:
        thetas = 2 * np.pi * f * L_LONG**2 / table[:, 3]
        seen = trapezoid(table[:, 1] * line_factor(thetas).real, grid)
        row.append(MU * state_end[0] / seen)
    ladder_c = [ladder_admittance(s, L_LONG, f).imag / (2 * np.pi * f * L_LONG)
                for s in table]
    ladder_mu = MU * state_end[0] / trapezoid(ladder_c, grid)
    assert abs(ladder_mu / row[-1] - 1) < 2e-3 and ladder_mu > MU
    apparent.append(row)

# Size of neglected effects
large = transient_factor(biases[0], L_LONG, 0.5, AC_AMPLITUDE)
amplitude_error = large.real / line_factor(0.5).real - 1
q_dep = BODY * np.sqrt(psi_strong)
field_ox = (strong[0] + q_dep) / EPS_OX
h = 0.05e-9
depth = h * np.arange(1, 401)
kinetic = hbar**2 / (2 * 0.916 * m0 * h**2) / e
field = np.full(depth.size, (q_dep + 0.5 * strong[0]) / EPS_S)
for _ in range(80):   # one-subband Schroedinger-Poisson, energies in eV
    energy, wave = eigh_tridiagonal(2 * kinetic + np.cumsum(field) * h,
                                    np.full(depth.size - 1, -kinetic),
                                    select="i", select_range=(0, 0))
    weight = wave[:, 0]**2
    new_field = (q_dep + strong[0] * (1 - np.cumsum(weight))) / EPS_S
    change = np.max(np.abs(new_field - field)) / np.max(field)
    field = 0.5 * field + 0.5 * new_field
assert change < 1e-6
centroid = np.sum(weight * depth)
c_quantum = 1 / (1 / C_OX + centroid / EPS_S)
thermal_states = 4 * 0.19 * m0 / (2 * np.pi * hbar**2) * const.k * T
barrier = lambda x: 3.1 - energy[0] - field_ox * x
assert barrier(T_OX) > 0
action = quad(lambda x: np.sqrt(2 * 0.5 * m0 * e * barrier(x)) / hbar, 0, T_OX)[0]
j_tunnel = strong[0] * energy[0] * e / const.h * np.exp(-2 * action)

print(f"Inputs: T {T:.0f} K, oxide {T_OX*1e9:.1f} nm, mobility {MU*1e4:.0f} cm2/Vs")
print(f"Doping {N_A*1e-6:.1e} cm^-3, intrinsic density {N_I*1e-6:.1e} cm^-3")
print(f"Relative permittivity: Si {EPS_S/const.epsilon_0:.1f}, "
      f"oxide {EPS_OX/const.epsilon_0:.1f}")
print(f"kT/q {PHI_T*1e3:.2f} mV; oxide capacitance {C_OX*1e2:.4f} uF/cm2")
print(f"Allowed loss {LOSS*100:.1f} %: theta {theta_eps:.4f}, "
      f"small-loss estimate {np.sqrt(120*LOSS):.4f}")
for n, vg, s in zip(densities, biases, states):
    print(f"n {n*1e-4:.1e} cm^-2: Vg-Vfb {vg:.3f} V, Q {s[0]*1e2:.3e} uC/cm2")
    print(f"  C_gc {s[1]*1e2:.4f}, C_cc {s[2]*1e2:.4f} uF/cm2, D* {s[3]*1e4:.2f} cm2/s")
    f10, f100 = [theta_eps * s[3] / (2 * np.pi * x**2) for x in (L_SHORT, L_LONG)]
    print(f"  usable frequency: L=10 um {f10/1e3:.1f} kHz, L=100 um {f100/1e3:.2f} kHz")
    print(f"  longest L at 1 MHz {np.sqrt(theta_eps*s[3]/(2*np.pi*1e6))*1e6:.1f} um, "
          f"decay length {np.sqrt(2*s[3]/(2*np.pi*1e6))*1e6:.1f} um")
floor = theta_eps * MU * PHI_T / (2 * np.pi)
print(f"Diffusion floor: mu kT/q {MU*PHI_T*1e4:.2f} cm2/s")
print(f"  frequency L=10 um {floor/L_SHORT**2/1e3:.1f} kHz, "
      f"L=100 um {floor/L_LONG**2/1e3:.2f} kHz")
print(f"Strong inversion: C_cc/C_gc {strong[2]/strong[1]:.4f}, "
      f"1+C_d/C_ox {1+c_dep/C_OX:.4f}")
print(f"  strong-inversion estimate of D* {d_strong_limit*1e4:.1f} cm2/s")
for label, value in zip(("weak, L=10 um", "strong, L=100 um"), transients):
    print(f"Transient Y/(jwC) at theta=6, {label}: {value.real:.4f} {value.imag:+.4f}j")
print(f"Formula Y/(jwC) at theta=6: {line_factor(6.).real:.4f} "
      f"{line_factor(6.).imag:+.4f}j")
print(f"Ladder length exponent {exponent:.4f}; contact-limited {contact_exponent:.4f}")
print(f"Usable frequency, both ends tied / one end open: {one_end_ratio:.4f}")
print(f"At theta={theta_low}: parallel loss {parallel_loss:.3e}, "
      f"series loss {series_loss:.3e}")
print(f"Series resistance / channel resistance {series_r_ratio:.4f}")
for n, row in zip(densities[1:], apparent):
    print(f"Apparent mobility, L=100 um, n {n*1e-4:.1e} cm^-2:")
    print("  " + ", ".join(f"{f/1e3:.0f} kHz {mu*1e4:.1f}"
                           for f, mu in zip(frequencies, row)) + " cm2/Vs")
print(f"Contact {R_CONTACT*1e6:.0f} ohm um each: equals channel term at "
      f"L {contact_length*1e6:.3f} um")
print(f"AC amplitude {AC_AMPLITUDE*1e3:.0f} mV, weakest bias: "
      f"capacitance error {amplitude_error*100:+.2f} %")
print(f"Traps {D_IT*1e-4:.1e} /cm2 eV: C_it/C_cc weak {e*D_IT/weak[2]:.3f}, "
      f"strong {e*D_IT/strong[2]:.3f}")
print(f"Overlap {C_OVERLAP*1e9:.1f} fF/um each side: share of channel C at "
      f"L=10 um {2*C_OVERLAP/(strong[1]*L_SHORT)*100:.2f} %")
print(f"  at L=100 um {2*C_OVERLAP/(strong[1]*L_LONG)*100:.3f} %")
print(f"One-subband centroid {centroid*1e9:.2f} nm, level {energy[0]:.3f} eV")
print(f"  capacitance estimate / model C_gc {c_quantum/strong[1]:.3f}")
print(f"Degeneracy: n / thermal subband density {densities[-1]/thermal_states:.2f}")
print(f"Oxide field {field_ox*1e-8:.2f} MV/cm; rough breakdown field {10.0:.0f} MV/cm")
print(f"Tunnel current estimate {j_tunnel*1e-4:.1e} A/cm2 (barrier 3.1 eV, mass 0.5)")
print(f"At 400 K with mobility ~ T^-1.5: strong-inversion frequency factor "
      f"{(400/T)**-1.5:.2f}")
print("done: every assertion held")
```

Running it gives:

```
Inputs: T 300 K, oxide 5.0 nm, mobility 300 cm2/Vs
Doping 1.0e+17 cm^-3, intrinsic density 1.0e+10 cm^-3
Relative permittivity: Si 11.7, oxide 3.9
kT/q 25.85 mV; oxide capacitance 0.6906 uF/cm2
Allowed loss 1.0 %: theta 1.1022, small-loss estimate 1.0954
n 1.0e+10 cm^-2: Vg-Vfb 1.062 V, Q 1.602e-03 uC/cm2
  C_gc 0.0492, C_cc 0.0573 uF/cm2, D* 8.39 cm2/s
  usable frequency: L=10 um 1472.0 kHz, L=100 um 14.72 kHz
  longest L at 1 MHz 12.1 um, decay length 16.3 um
n 5.0e+11 cm^-2: Vg-Vfb 1.299 V, Q 8.011e-02 uC/cm2
  C_gc 0.5297, C_cc 0.6091 uF/cm2, D* 39.46 cm2/s
  usable frequency: L=10 um 6922.1 kHz, L=100 um 69.22 kHz
  longest L at 1 MHz 26.3 um, decay length 35.4 um
n 5.0e+12 cm^-2: Vg-Vfb 2.440 V, Q 8.011e-01 uC/cm2
  C_gc 0.6624, C_cc 0.7521 uF/cm2, D* 319.53 cm2/s
  usable frequency: L=10 um 56053.7 kHz, L=100 um 560.54 kHz
  longest L at 1 MHz 74.9 um, decay length 100.9 um
Diffusion floor: mu kT/q 7.76 cm2/s
  frequency L=10 um 1360.5 kHz, L=100 um 13.61 kHz
Strong inversion: C_cc/C_gc 1.1355, 1+C_d/C_ox 1.1310
  strong-inversion estimate of D* 307.7 cm2/s
Transient Y/(jwC) at theta=6, weak, L=10 um: 0.7808 -0.3671j
Transient Y/(jwC) at theta=6, strong, L=100 um: 0.7808 -0.3671j
Formula Y/(jwC) at theta=6: 0.7808 -0.3670j
Ladder length exponent -2.0000; contact-limited -1.0024
Usable frequency, both ends tied / one end open: 4.0000
At theta=0.3: parallel loss 7.493e-04, series loss 1.250e-04
Series resistance / channel resistance 0.0946
Apparent mobility, L=100 um, n 5.0e+11 cm^-2:
  10 kHz 300.3, 100 kHz 328.2, 1000 kHz 1062.5 cm2/Vs
Apparent mobility, L=100 um, n 5.0e+12 cm^-2:
  10 kHz 300.0, 100 kHz 303.3, 1000 kHz 378.5 cm2/Vs
Contact 200 ohm um each: equals channel term at L 0.288 um
AC amplitude 25 mV, weakest bias: capacitance error +5.27 %
Traps 1.0e+11 /cm2 eV: C_it/C_cc weak 0.280, strong 0.021
Overlap 0.3 fF/um each side: share of channel C at L=10 um 0.91 %
  at L=100 um 0.091 %
One-subband centroid 1.53 nm, level 0.146 eV
  capacitance estimate / model C_gc 0.946
Degeneracy: n / thermal subband density 1.22
Oxide field 2.85 MV/cm; rough breakdown field 10 MV/cm
Tunnel current estimate 1.0e-16 A/cm2 (barrier 3.1 eV, mass 0.5)
At 400 K with mobility ~ T^-1.5: strong-inversion frequency factor 0.65
done: every assertion held
```
